# Adiabatic and isothermal biaxial moduli of a cubic (001) film

Elastic constants obtained from sound waves are adiabatic, while a film strained slowly on a substrate is isothermal. To pass from one condition to the other, one needs to know how a difference in bulk modulus enters the film modulus. Two quick guesses fail. Scaling the film modulus in proportion to the bulk modulus overstates the correction, by a factor 2.5 for the silicon film treated below. Changing the bulk modulus while holding \(C_{11}\) fixed even gives the wrong sign there. The correct rule follows from the fact that heat exchange alters \(C_{11}\) and \(C_{12}\) by the same amount.

## Setting and theorem

Tensile stress and extension are positive, and strains \(\varepsilon_{ij}\) are tensor components along the cube axes. The algebra is in atomic units, with temperature measured as an energy, so that entropy is a pure number. The final relations are homogeneous in their units, and eV, Å and K may be inserted directly.

The assumptions are as follows.

1. The crystal is cubic and mechanically stable: \(B>0\), \(C_{11}>C_{12}\), \(C_{44}>0\). It is free of stress at the reference temperature \(T\).
2. The strains and the temperature change \(\theta\) are small, so that stress and entropy are linear in both.
3. The film normal is [001] and its surface is free of traction. The in-plane strains are \(\varepsilon_{xx}=\varepsilon_{yy}=e\), with \(\varepsilon_{xy}=0\).
4. "Isothermal" means \(\theta=0\). "Adiabatic" means that each element of the film keeps its entropy, so no heat passes to the substrate either.

The biaxial modulus is \(M=\sigma_{xx}/e\). Subscripts \(S\) and \(T\) denote adiabatic and isothermal values; elastic constants without either label are isothermal. The bulk modulus is \(B=(C_{11}+2C_{12})/3\), and \(d=B_S-B_T\).

**Theorem.** Under these assumptions,

\[
\frac{M_S}{M_T}-1=\frac{d\,(1/B-1/C_{11})}{1+d/C_{11}}
=d\left(\frac1B-\frac1{C_{11}}\right)+O(d^2).
\]

## Lemma 1: the thermal stress is isotropic

To second order in strain and temperature change, the free energy per volume is

\[
F=F_0-s_0\theta+\tfrac12\,\varepsilon_{ij}C_{ijkl}\varepsilon_{kl}
-\theta\,b_{ij}\varepsilon_{ij}-\frac{c\,\theta^2}{2T},
\]

with repeated indices summed. There is no term linear in strain alone, because the reference state is free of stress. Here \(s_0\) is the reference entropy density and \(c>0\) is the heat capacity per volume at fixed strain.

**Claim.** \(b_{ij}=b\,\delta_{ij}\) with \(b=3\alpha B\), where \(\alpha\) is the linear expansion coefficient.

**Proof.** Every cubic crystal class contains the twofold rotations about the cube axes and the threefold rotations about the body diagonals. The twofold rotation about \(z\) reverses \(x\) and \(y\). It turns \(b_{xz}\) into \(-b_{xz}\) and \(b_{yz}\) into \(-b_{yz}\), so both vanish. The rotation about \(x\) removes \(b_{xy}\) in the same way. The threefold rotation permutes \(x,y,z\), which makes the three diagonal elements equal.

The stress is \(\sigma_{ij}=\partial F/\partial\varepsilon_{ij}\). In free expansion all stresses vanish and \(\varepsilon_{ij}=\alpha\theta\,\delta_{ij}\), so that

\[
0=\sigma_{xx}=(C_{11}+2C_{12})\alpha\theta-b\theta=(3B\alpha-b)\theta .
\]

Hence \(b=3\alpha B\). ∎

## Lemma 2: both normal stiffnesses rise by d

**Claim.** \(C_{11}^S=C_{11}+d\), \(C_{12}^S=C_{12}+d\), \(C_{44}^S=C_{44}\), and

\[
d=\frac{Tb^2}{c}=\frac{9T\alpha^2B^2}{c}\ge 0 .
\]

**Proof.** The entropy density is

\[
s=-\frac{\partial F}{\partial\theta}=s_0+b\,\mathrm{tr}\,\varepsilon+\frac{c\,\theta}{T}.
\]

Setting \(s=s_0\) gives the temperature change

\[
\theta=-\frac{Tb}{c}\,\mathrm{tr}\,\varepsilon .
\]

For positive \(b\), an expanding crystal cools. Inserting this in the stress gives

\[
\sigma_{ij}=C_{ijkl}\varepsilon_{kl}-b\theta\,\delta_{ij}
=C_{ijkl}\varepsilon_{kl}+\frac{Tb^2}{c}\,\delta_{ij}\,\mathrm{tr}\,\varepsilon .
\]

Two minus signs have combined into a plus. Write \(k=Tb^2/c\). The first normal stress is then

\[
\sigma_{xx}=(C_{11}+k)\varepsilon_{xx}+(C_{12}+k)(\varepsilon_{yy}+\varepsilon_{zz}),
\]

and the other two follow by permutation. Shear stresses receive nothing, because \(\delta_{ij}=0\) for \(i\ne j\). The adiabatic bulk modulus is

\[
B_S=\frac{(C_{11}+k)+2(C_{12}+k)}{3}=B+k,
\]

so \(k=d\). ∎

The difference \(C_{11}-C_{12}\) is therefore the same under both conditions. It measures resistance to a change of shape at constant volume, which in a cubic crystal causes no temperature change to linear order.

## Lemma 3: the film modulus

**Claim.** For either set of constants,

\[
M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}=\frac{3B\,(C_{11}-C_{12})}{C_{11}} .
\]

**Proof.** The free surface requires \(\sigma_{xz}=\sigma_{yz}=0\). Since \(C_{44}>0\), the corresponding shear strains vanish. It also requires

\[
0=\sigma_{zz}=2C_{12}e+C_{11}\varepsilon_{zz},\qquad
\varepsilon_{zz}=-\frac{2C_{12}}{C_{11}}\,e .
\]

The division is allowed because \(C_{11}=B+\tfrac23(C_{11}-C_{12})>0\). The in-plane stress is

\[
\sigma_{xx}=(C_{11}+C_{12})e+C_{12}\varepsilon_{zz}
=\left(C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}\right)e .
\]

Over the common denominator \(C_{11}\), the numerator is

\[
C_{11}^2+C_{11}C_{12}-2C_{12}^2=(C_{11}-C_{12})(C_{11}+2C_{12}),
\]

and the last factor equals \(3B\). ∎

## Proof of the theorem

Apply Lemma 3 to both sets of constants and divide. By Lemma 2 the factor \(C_{11}-C_{12}\) cancels:

\[
\frac{M_S}{M_T}=\frac{B+d}{B}\,\frac{C_{11}}{C_{11}+d}
=\frac{1+d/B}{1+d/C_{11}} .
\]

Subtracting one gives

\[
\frac{M_S}{M_T}-1=\frac{(1+d/B)-(1+d/C_{11})}{1+d/C_{11}}
=\frac{d\,(1/B-1/C_{11})}{1+d/C_{11}} .
\]

Since \(1/(1+x)=1-x/(1+x)\), the difference between this and the first-order term is

\[
-\frac{d^2}{C_{11}}\,\frac{1/B-1/C_{11}}{1+d/C_{11}},
\]

which is of second order in \(d\). ∎

The first-order value exceeds the full one by the fraction \(d/C_{11}\) of the full one. The condition for using it is thus \(d\ll C_{11}\).

If adiabatic constants are used on the right, then \(1/(B+d)=1/B-d/B^2+\dots\), and likewise for \(C_{11}\). The result changes by \(-d^2(1/B^2-1/C_{11}^2)\) to leading order. To first order it does not matter which set is used.

## Remark 1: sign, size and limits

From \(C_{11}-B=\tfrac23(C_{11}-C_{12})\), the first-order change can be written

\[
\frac{M_S-M_T}{M_T}\simeq\frac dB\left(1-\frac B{C_{11}}\right)
=\frac dB\,\frac{2(C_{11}-C_{12})}{3C_{11}} .
\]

Stability places the factor multiplying \(d/B\) between zero and one. An adiabatic film is stiffer whenever \(d>0\), but by a smaller fraction than the bulk crystal.

The limits follow from the volume strain of the isothermal film, \(\mathrm{tr}\,\varepsilon=2e(1-C_{12}/C_{11})\). As \(C_{12}\to C_{11}\), the film thins so much that its volume is conserved. There is then no thermal effect, and the factor tends to zero. For \(C_{12}=0\) the thickness does not change and the factor is \(2/3\). As \(C_{12}\to-C_{11}/2\), the bulk modulus tends to zero, the film expands equally in all directions, and the factor tends to one.

The second guess in the opening can now be examined. Substituting \(C_{12}=(3B-C_{11})/2\) in Lemma 3 gives \(M=9B(C_{11}-B)/(2C_{11})\). Varying \(B\) alone changes \(\ln M\) at the rate \(1/B-1/(C_{11}-B)\), which is negative whenever \(C_{11}<2B\).

## Remark 2: the mechanism

The same result follows from the cooling of the film. At a given \(\theta\), the free surface requires \(\varepsilon_{zz}=(b\theta-2C_{12}e)/C_{11}\). The in-plane stress is then

\[
\sigma_{xx}=(C_{11}+C_{12})e+C_{12}\varepsilon_{zz}-b\theta
=M_Te-b\theta\,\frac{C_{11}-C_{12}}{C_{11}}=M_T(e-\alpha\theta),
\]

where the last step uses \(b=3\alpha B\) and Lemma 3. In the adiabatic film the volume strain is

\[
\mathrm{tr}\,\varepsilon=2e\left(1-\frac{C_{12}+d}{C_{11}+d}\right)
=\frac{2e\,(C_{11}-C_{12})}{C_{11}+d}.
\]

With \(\theta=-(Tb/c)\,\mathrm{tr}\,\varepsilon\) and \(\alpha=b/(3B)\), the extra stress relative to \(M_Te\) is

\[
-\frac{\alpha\theta}{e}=\frac{d}{3B}\,\frac{2(C_{11}-C_{12})}{C_{11}+d}
=\frac{d\,(C_{11}-B)}{B\,(C_{11}+d)} .
\]

Dividing numerator and denominator by \(BC_{11}\) gives the theorem. For \(\alpha>0\), a stretched film cools and would contract, but its in-plane size is held, so its tension rises. For \(\alpha<0\) it warms, and warming would again make it contract. The sign of the correction is the same.

## Remark 3: the (111) film

The rule extends to a film whose normal \(\mathbf n\) is a threefold axis. Let \(L\) be the stiffness for uniaxial strain along \(\mathbf n\). By symmetry such a strain \(u\) produces a normal stress \(Lu\), equal transverse stresses \(\lambda u\), and no shear stress. The sum of the three normal stresses in a cubic crystal is \(3B\,\mathrm{tr}\,\varepsilon\), so \(L+2\lambda=3B\).

Start from equal expansion \(e\) in all directions, which gives the stress \(3Be\) on every face. Then add the uniaxial strain \(u=-3Be/L\) to free the surface. The in-plane stress per strain is

\[
M=3B-\frac{3B}{L}\,\frac{3B-L}{2}=\frac{9B\,(L-B)}{2L}.
\]

For [111], the unit strain \(\varepsilon_{ij}=n_in_j\) has all components equal to \(1/3\). Twice its energy density gives \(L=(C_{11}+2C_{12}+4C_{44})/3=B+\tfrac43C_{44}\). Both \(L\) and \(B\) rise by \(d\), so \(L-B\) is fixed and the first-order change is \(d(1/B-1/L)\). The (001) result has the same form with \(L=C_{11}\).

## Example: an undoped silicon film

The parameters are rough typical values at 300 K: \(C_{11}=1.00\), \(C_{12}=0.40\) and \(C_{44}=0.50\) eV/Å³, \(\alpha=2.6\times10^{-6}\) K⁻¹ and \(c=1.0\times10^{-5}\) eV/(Å³ K). Then

\[
B=\frac{1.00+0.80}{3}=0.600\ \text{eV/Å}^3,\qquad
b=3\alpha B=4.68\times10^{-6}\ \text{eV/(Å}^3\,\text{K)},
\]

\[
d=\frac{300\,(4.68\times10^{-6})^2}{1.0\times10^{-5}}
=6.57\times10^{-4}\ \text{eV/Å}^3 .
\]

This is 0.105 GPa, or a fraction \(1.10\times10^{-3}\) of \(B\). The isothermal film modulus is \(M_T=3(0.600)(0.60)/1.00=1.080\) eV/Å³, or 173.0 GPa. The theorem gives

\[
\frac{M_S-M_T}{M_T}\simeq6.57\times10^{-4}\,(1.667-1.000)=4.38\times10^{-4},
\]

so \(M_S\) is 173.1 GPa. The bulk fraction is 2.5 times larger than the film fraction. For a (111) film with the same constants, \(L=1.267\) eV/Å³ and the fraction is about \(5.8\times10^{-4}\).

The formula was tested against a direct calculation. An energy at constant entropy, with a logarithmic temperature dependence, was differentiated numerically to give all adiabatic stiffnesses, and the film modulus was taken from the inverse matrix. The direct fraction is \(4.3776\times10^{-4}\), against \(4.3805\times10^{-4}\) to first order; these digits serve the comparison and not the material. The first-order value is high by \(6.6\times10^{-4}\) of the direct one, which is \(d/C_{11}\) as derived. When \(b\) is tripled, and \(d\) so becomes nine times larger, the remainder grows as the power 1.998 of \(d\). The small departure from 2 comes from the denominator \(1+d/C_{11}\).

At 1% in-plane strain, the isothermal volume strain is \(0.02\times0.60=0.012\). The linear estimate of the cooling is \(300\times0.468\times0.012=1.68\) K, where 0.468 is \(b/c\). The calculation with the full temperature dependence also gives 1.68 K.

At 900 K, with rough values \(\alpha=4.0\times10^{-6}\) K⁻¹ and \(c=1.3\times10^{-5}\) eV/(Å³ K) and the elastic constants held fixed, the fraction rises to \(2.4\times10^{-3}\).

## Comparison with a real film

The modulus of 173 GPa lies close to the measured value for silicon (001), roughly 180 GPa, and the inputs are rounded typical values. In a real film 100 nm thick, the adiabatic assumption holds only if the loading is faster than the loss of heat to the substrate. Suppose that the substrate holds the lower face at \(T\) and no heat leaves the upper one. The slowest temperature profile is then \(\sin(\pi z/2h)\), with \(z\) measured from the substrate and \(h\) the thickness. It decays in the time \(4h^2/(\pi^2D)\). With the rough bulk diffusivity \(D=0.8\) cm²/s this is about 50 ps, which corresponds to a frequency of about 3 GHz. Both numbers assume perfect thermal contact and bulk diffusion, so they mark an ideal limit. A real interface can be the slower step. With an assumed conductance \(G=10^8\) W/(m² K), the time is about \(hc/G=1.6\) ns, which corresponds to about 0.1 GHz. Phonon mean free paths in silicon are also not small compared with 100 nm, so the diffusion estimate is itself rough. Under slow loading on such a heat sink, \(M_T\) applies, and using \(M_S\) overestimates the stress by \(4.4\times10^{-4}\) of its value. If the substrate is strained and cooled along with the film, it is not such a sink, and the time does not apply.

Other neglected effects change the modulus itself by comparable or larger amounts. With rough third-order constants, 1% tensile strain lowers the ratio of nominal stress to strain by 3.1%, some seventy times the adiabatic correction. A 1° miscut towards [110] raises the modulus, taken as the mean over the in-plane directions, by the fraction \(2.2\times10^{-4}\). Surface elasticity, with an assumed scale of 0.6 eV/Å², amounts to \(5.6\times10^{-4}\) of \(M_T\) at a thickness of 100 nm. At a rough softening rate of \(10^{-4}\) per kelvin, a warming of 4.4 K offsets the whole correction. Two different films therefore cannot reveal the correction unless these effects are controlled. The same film under fast and slow loading, at the same strain and starting temperature, is the better comparison. The numerical output below lists the values.

## Values computed for the example and the checks

```
Silicon (001) film, rough typical parameters
C11, isothermal: 1.00 eV/A^3
C12, isothermal: 0.40 eV/A^3
C44: 0.50 eV/A^3
Temperature: 300 K
Linear expansion alpha: 2.6e-06 1/K
Heat capacity at fixed strain: 1.0e-05 eV/(A^3 K)
Bulk modulus B, isothermal: 0.6000 eV/A^3
Thermal stress coefficient b: 4.680e-06 eV/(A^3 K)
Ratio b/heat capacity: 0.468 (no unit)
Bulk modulus difference d: 6.5707e-04 eV/A^3 = 0.1053 GPa
Fractional bulk change d/B: 1.0951e-03 (no unit)
1/B - 1/C11: 0.6667 A^3/eV
M isothermal: 1.080000 eV/A^3 = 173.035 GPa
M adiabatic: 1.080473 eV/A^3 = 173.111 GPa
Fractional change of M, direct: 4.377604e-04 (no unit)
First-order formula: 4.380480e-04 (no unit)
First order with adiabatic B, C11: 4.372815e-04 (no unit)
Relative error of first order: 6.57e-04 (no unit)
Fitted power of d in remainder: 1.9976 (no unit)
In-plane strain for cooling: 1.0 %
Normal strain at that strain: -0.801 %
Adiabatic temperature change: -1.679 K
Hot film, elastic constants kept fixed
Temperature: 900 K
Linear expansion: 4.0e-06 1/K
Heat capacity: 1.3e-05 eV/(A^3 K)
Bulk modulus difference d: 3.589e-03 eV/A^3
Fractional change of M: 2.384e-03 (no unit)
Neglected effects at 300 K, rough parameters
C111, C112, C123: -5.0, -2.8, -0.4 eV/A^3
Third-order change of stress/strain: -3.13 %
Miscut toward [110]: 1.0 degree
Fractional change of M by miscut: 2.19e-04 (no unit)
Fractional softening of M: 1.0e-04 1/K
Warming that cancels the effect: 4.38 K
Film thickness: 100 nm
Surface modulus, assumed scale: 0.6 eV/A^2
Surface fraction of M: 5.56e-04 (no unit)
Thermal diffusivity, bulk: 0.8 cm2/s
Heat-loss time to ideal sink: 50.7 ps
Matching frequency: 3.14 GHz
```
